# Direct Rashba spin-orbit interaction of a cylindrical hole wire: verification in Python

```python
"""Direct Rashba spin-orbit interaction of a cylindrical hard-wall hole wire.

Result under test: where g and e, in this order, are the two lowest Kramers
pairs of the spherical Luttinger Hamiltonian (which depends on the Luttinger
parameters), their coupling by C*kz and by the dipole U*e*E gives the
lowest pair, at small kz, a linear spin splitting 2*alpha*kz with
    alpha = 2*C*U*e*E / sqrt(gap^2 + 4*U^2*(e*E)^2).
Symbols: gamma1, gamma = Luttinger parameters; radius R; field E along x;
wire axis z; gap = E_e - E_g at kz = 0; C = kz coupling; U = dipole length.
Internal units: length R, energy hbar^2/(m R^2); hole energies count upward.
One side: closed Bessel-function formulas. Other side: diagonalization of the
complete Hamiltonian in polynomials on the disc that vanish at the wall.
"""
import numpy as np
from numpy.polynomial import Legendre
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jv, jvp, jn_zeros


# ---------- polynomial basis on the unit disc ----------
def disc_matrices(degree):
    nodes, weights = np.polynomial.legendre.leggauss(26)
    r = 0.5 * (nodes + 1)
    wr = 0.5 * weights * r
    angles = 2 * np.pi * np.arange(48) / 48
    x = np.outer(r, np.cos(angles)).ravel()
    y = np.outer(r, np.sin(angles)).ravel()
    w = np.outer(wr, np.full(48, 2 * np.pi / 48)).ravel()
    bubble = 1 - x**2 - y**2
    f, fx, fy = [], [], []
    for a in range(degree + 1):
        for b in range(degree + 1 - a):
            pa, pb = Legendre.basis(a), Legendre.basis(b)
            va, vb = pa(x), pb(y)
            da, db = pa.deriv()(x), pb.deriv()(y)
            f.append(bubble * va * vb)
            fx.append(bubble * da * vb - 2 * x * va * vb)
            fy.append(bubble * va * db - 2 * y * va * vb)
    root = np.sqrt(w)[:, None]
    f, fx, fy = (root * np.array(q).T for q in (f, fx, fy))
    _, upper = np.linalg.qr(f)
    inverse = np.linalg.inv(upper)
    f, fx, fy = f @ inverse, fx @ inverse, fy @ inverse
    kxy = fx.T @ fy
    return dict(one=np.eye(f.shape[1]), x=f.T @ (x[:, None] * f),
                kxx=fx.T @ fx, kyy=fy.T @ fy, kxy=0.5 * (kxy + kxy.T),
                px=-1j * (f.T @ fx), py=-1j * (f.T @ fy))


def spin_matrices(j):
    m = np.arange(j, -j - 1, -1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2 + 0j, (plus - plus.T) / 2j, np.diag(m) + 0j]


DISC = disc_matrices(10)
J = spin_matrices(1.5)


def build(g1, g2, g3, strain=0.0, split_off=None):
    """Matrices of H = h0 + kz*h1 + kz^2*h2 - force*dip.
    strain multiplies Jz^2; split_off adds the J=1/2 band at that energy."""
    if split_off is None:
        t, factor, trace = J, 1.0, 5 / 4
        unit = np.eye(4)
        spin_orbit = np.zeros((4, 4))
    else:
        orbital, half = spin_matrices(1), spin_matrices(0.5)
        t = [np.kron(o, np.eye(2)) for o in orbital]
        factor, trace = 3.0, 2 / 3
        unit = np.eye(6)
        l_dot_s = sum(np.kron(o, s) for o, s in zip(orbital, half))
        spin_orbit = split_off * (2 / 3) * (0.5 * unit - l_dot_s)

    def same(i):
        return factor * (t[i] @ t[i] - trace * unit)

    def mixed(i, k):
        return -g3 * factor * (t[i] @ t[k] + t[k] @ t[i])

    diag = [0.5 * g1 * unit - g2 * same(i) for i in range(3)]
    d = DISC
    h0 = (np.kron(d["kxx"], diag[0]) + np.kron(d["kyy"], diag[1])
          + np.kron(d["kxy"], mixed(0, 1))
          + np.kron(d["one"], strain * same(2) + spin_orbit))
    h1 = np.kron(d["px"], mixed(0, 2)) + np.kron(d["py"], mixed(1, 2))
    h2 = np.kron(d["one"], diag[2])
    return h0, h1, h2, np.kron(d["x"], unit)


def hamiltonian(model, kz, force):
    h0, h1, h2, dip = model
    return h0 + kz * h1 + kz**2 * h2 - force * dip


def lowest(model, kz, force, count):
    return eigh(hamiltonian(model, kz, force), eigvals_only=True,
                subset_by_index=[0, count - 1])


def full_alpha(model, force, kz=2e-4):
    e = lowest(model, kz, force, 2)
    return (e[1] - e[0]) / (2 * kz)


def four_states(model):
    e, v = eigh(model[0], subset_by_index=[0, 3])
    g, ex = v[:, :2], v[:, 2:]
    c = np.linalg.norm(ex.conj().T @ model[1] @ g) / np.sqrt(2)
    u = np.linalg.norm(ex.conj().T @ model[3] @ g) / np.sqrt(2)
    return e, v, e[2] - e[0], c, u


def formula_alpha(c, u, gap, force):
    return 2 * c * u * force / np.sqrt(gap**2 + 4 * (u * force)**2)


# ---------- closed formulas from Bessel functions ----------
def analytic(g1, g):
    heavy, light = g1 - 2 * g, g1 + 2 * g
    j = jn_zeros(1, 1)[0]
    ratio = np.sqrt(heavy / light)

    def wall(k):
        return (3 * jv(0, k) * jv(2, ratio * k)
                + jv(0, ratio * k) * jv(2, k))

    kh = brentq(wall, 2.0, j, xtol=1e-14)
    kl = ratio * kh
    ch, cl = -jv(0, kl) / (np.sqrt(3) * jv(0, kh)), 1.0

    def phi0(r):
        return np.sqrt(3) * ch * jv(0, kh * r) + cl * jv(0, kl * r)

    def phi2(r):
        return -ch * jv(2, kh * r) + np.sqrt(3) * cl * jv(2, kl * r)

    n0 = 2 * np.pi * quad(lambda r: r * phi0(r)**2, 0, 1)[0]
    n2 = 2 * np.pi * quad(lambda r: r * phi2(r)**2, 0, 1)[0]
    norm = np.sqrt(n0 + n2)
    weight = n2 / (n0 + n2)
    ch, cl = ch / norm, cl / norm

    def s(k):
        return j * jv(1, k) / (j**2 - k**2)

    def s_prime(k):
        d = j**2 - k**2
        return j * (jvp(1, k) / d + 2 * k * jv(1, k) / d**2)

    c = 4 * np.sqrt(3 * np.pi) * g * cl * kl * s(kl)
    u = np.sqrt(np.pi) * (ch * (s(kh) / kh + 2 * s_prime(kh))
                          + np.sqrt(3) * cl * s(kl) / kl)
    return dict(eg=heavy * kh**2 / 2, ee=heavy * j**2 / 2, kh=kh, kl=kl, j=j,
                ch=ch, cl=cl, w=weight, C=c, U=u,
                img=g1 + 2 * g - 4 * g * weight, ime=g1 + g)


def four_state_levels(a, kz, force):
    gap = a["ee"] - a["eg"]
    mean = a["eg"] + gap / 2 + kz**2 * (a["img"] + a["ime"]) / 4
    half = gap / 2 + kz**2 * (a["ime"] - a["img"]) / 4
    return np.sort([mean + b * np.hypot(half, a["C"] * kz - s * force * a["U"])
                    for b in (-1, 1) for s in (-1, 1)])


# ---------- tests of levels, couplings and four-state spectrum ----------
for g1, g in ((13.0, 5.0), (10.0, 3.5)):
    a = analytic(g1, g)
    model = build(g1, g, g)
    e, v, gap, c, u = four_states(model)
    assert np.allclose(e, [a["eg"]] * 2 + [a["ee"]] * 2, atol=1e-6)
    assert abs(c - a["C"]) < 1e-5 and abs(u - a["U"]) < 1e-5
    for kz, force in ((0.2, 0.0), (0.05, 1.3), (0.3, 2.0)):
        small = v.conj().T @ hamiltonian(model, kz, force) @ v
        assert np.allclose(np.linalg.eigvalsh(small),
                           four_state_levels(a, kz, force), atol=1e-5)

# ---------- worked example ----------
gamma1, gamma = 13.0, 5.0
radius = 5.0                      # nm
field = 0.01                      # MV/cm
hb2m = const.hbar**2 / const.m_e / const.e * 1e21     # meV nm^2
unit = hb2m / radius**2                               # meV
c_unit = hb2m / radius                                # meV nm


def to_force(mv_per_cm):
    return mv_per_cm * 100 * radius / unit            # 1 MV/cm = 100 mV/nm


a = analytic(gamma1, gamma)
base = build(gamma1, gamma, gamma)
gap = a["ee"] - a["eg"]
force = to_force(field)
alpha4 = formula_alpha(a["C"], a["U"], gap, force)
alpha_all = full_alpha(base, force)
weak = 0.01
weak_all = full_alpha(base, weak) / weak
weak_formula = 2 * a["C"] * a["U"] / gap
# the rest of the subbands is left out of the formula: few-percent effect
assert abs(weak_all / weak_formula - 1) < 0.05
assert abs(alpha_all / alpha4 - 1) < 0.10

# spin axis and sign: in a weak field and close to kz = 0, the lower branch
# at kz > 0, E > 0 has <Jy> = +(1 - w); a stronger field mixes in e and lowers it
_, vec = eigh(hamiltonian(base, 1e-3, weak), subset_by_index=[0, 0])
spin = [np.real(vec[:, 0].conj() @ np.kron(DISC["one"], q) @ vec[:, 0])
        for q in J]
assert abs(spin[1] - (1 - a["w"])) < 0.01
assert abs(spin[0]) < 0.01 and abs(spin[2]) < 0.01

# six-band matrices must return to the four-band ones for a remote split-off
far = four_states(build(gamma1, gamma, gamma, split_off=1e7))
assert abs(far[2] - gap) < 1e-3


def inverse_mass(model, kz=3e-3):
    return 2 * (lowest(model, kz, 0, 1)[0] - lowest(model, 0, 0, 1)[0]) / kz**2


curvature = inverse_mass(base)
assert curvature < 0
bottom = minimize_scalar(lambda k: lowest(base, k, 0, 1)[0],
                         bounds=(0.01, 1.0), method="bounded",
                         options=dict(xatol=1e-4))
bottom4 = minimize_scalar(lambda k: four_state_levels(a, k, 0)[0],
                          bounds=(0.01, 1.0), method="bounded")
levels = lowest(base, 0, 0, 6)

print(f"gamma1 = {gamma1}, gamma = {gamma}, R = {radius} nm, "
      f"E = {field} MV/cm")
print(f"energy unit hbar^2/(m R^2) = {unit:.4f} meV")
print(f"kappa_h R = {a['kh']:.5f}, kappa_l R = {a['kl']:.5f}, "
      f"j = {a['j']:.5f}")
print(f"c_h R = {a['ch']:.4f}, c_l R = {a['cl']:.4f}, w = {a['w']:.4f}")
print(f"E_g = {a['eg']:.4f}, E_e = {a['ee']:.4f}, "
      f"gap = {gap:.4f} (energy units)")
print(f"E_g from disc basis = {levels[0]:.4f}, E_e = {levels[2]:.4f}")
print(f"E_g = {a['eg']*unit:.3f} meV, E_e = {a['ee']*unit:.3f} meV, "
      f"gap = {gap*unit:.3f} meV")
print(f"next subband above e: {(levels[4]-levels[2])*unit:.2f} meV")
print(f"C = {a['C']:.4f} hbar^2/(m R) = {a['C']*c_unit:.2f} meV nm")
print(f"U = {a['U']:.4f} R = {a['U']*radius:.4f} nm")
print(f"m/m_g = {a['img']:.3f}, m/m_e = {a['ime']:.3f} (diagonal terms)")
print(f"dipole energy e E U = {force*a['U']*unit:.4f} meV")
print(f"weak-field 2CU/gap: formula {weak_formula*radius**2:.2f} nm^2, "
      f"all subbands {weak_all*radius**2:.2f} nm^2")
print(f"weak-field formula at example E: "
      f"{weak_formula*force*c_unit:.2f} meV nm")
print(f"alpha, four states  = {alpha4*c_unit:.2f} meV nm")
print(f"alpha, all subbands = {alpha_all*c_unit:.2f} meV nm")
hartree_mev = const.value("Hartree energy in eV") * 1e3
bohr_nm = const.value("Bohr radius") * 1e9
print(f"alpha, four states  = "
      f"{alpha4*c_unit/hartree_mev/bohr_nm:.5f} hartree bohr")
print(f"<Jx>,<Jy>,<Jz> of lower branch, weak field: "
      f"{spin[0]:.3f}, {spin[1]:.3f}, {spin[2]:.3f}")
print("field scan: E (MV/cm), alpha four states, all subbands (meV nm)")
for f in (0.001, 0.003, 0.01, 0.03):
    q = to_force(f)
    print(f"  {f:.3f}  {formula_alpha(a['C'], a['U'], gap, q)*c_unit:8.2f}"
          f"  {full_alpha(base, q)*c_unit:8.2f}")
print(f"E=0 curvature m/m* at kz=0: four states "
      f"{a['img']-2*a['C']**2/gap:.1f}, all subbands {curvature:.1f}")
print(f"E=0 band minimum kz: four states {bottom4.x/radius:.4f}, "
      f"all subbands {bottom.x/radius:.4f} 1/nm")
print(f"E=0 depth below kz=0: four states "
      f"{(a['eg']-bottom4.fun)*unit:.3f}, all subbands "
      f"{(levels[0]-bottom.fun)*unit:.3f} meV")

# ---------- size of neglected effects ----------
g2, g3 = 4.25, 5.5                # rough cubic parameters, same mean gamma
assert abs((2 * g2 + 3 * g3) / 5 - gamma) < 1e-12
so_mev, strain_mev = 300.0, 40.0  # rough inputs
cases = (("spherical, unstrained", base),
         ("cubic, wire [001]", build(gamma1, g2, g3)),
         ("with split-off band",
          build(gamma1, gamma, gamma, split_off=so_mev / unit)),
         ("with strain S Jz^2",
          build(gamma1, gamma, gamma, strain=strain_mev / unit)))
print(f"rough inputs: gamma2 = {g2}, gamma3 = {g3}, "
      f"split-off {so_mev:.0f} meV, S = {strain_mev:.0f} meV")
print("case: gap (meV), C (meV nm), U (nm), alpha 4-state, alpha all "
      "(meV nm), m/m*")
for name, model in cases:
    _, _, gp, c, u = four_states(model)
    print(f"  {name:22s} {gp*unit:7.3f} {c*c_unit:7.2f} {u*radius:6.3f} "
          f"{formula_alpha(c, u, gp, force)*c_unit:7.2f} "
          f"{full_alpha(model, force)*c_unit:7.2f} "
          f"{inverse_mass(model):7.1f}")
ordinary = 0.4                    # nm^2, rough ordinary Rashba coefficient
print(f"ordinary Rashba, coefficient times field (not the full change in alpha), rough coefficient {ordinary} nm^2: "
      f"{ordinary*field*100:.2f} meV nm")
barrier = 500.0                   # meV, rough wall height
depth = np.sqrt(hb2m * (gamma1 - 2 * gamma) / (2 * barrier))
print(f"heavy-hole penetration into a rough {barrier:.0f} meV wall: "
      f"{depth:.3f} nm")
print(f"thermal energy at 4 K: {const.k*4/const.e*1e3:.3f} meV, "
      f"at 300 K: {const.k*300/const.e*1e3:.2f} meV")
print(f"potential drop across the wire: {2*radius*field*100:.1f} meV")
print("no test failed")
```

Printed output:

```
gamma1 = 13.0, gamma = 5.0, R = 5.0 nm, E = 0.01 MV/cm
energy unit hbar^2/(m R^2) = 3.0480 meV
kappa_h R = 3.78677, kappa_l R = 1.36762, j = 3.83171
c_h R = 0.4412, c_l R = 0.5262, w = 0.0199
E_g = 21.5094, E_e = 22.0230, gap = 0.5135 (energy units)
E_g from disc basis = 21.5094, E_e = 22.0230
E_g = 65.560 meV, E_e = 67.126 meV, gap = 1.565 meV
next subband above e: 46.02 meV
C = 7.0817 hbar^2/(m R) = 107.93 meV nm
U = 0.1520 R = 0.7601 nm
m/m_g = 22.602, m/m_e = 18.000 (diagonal terms)
dipole energy e E U = 0.7601 meV
weak-field 2CU/gap: formula 104.82 nm^2, all subbands 103.75 nm^2
weak-field formula at example E: 104.82 meV nm
alpha, four states  = 75.19 meV nm
alpha, all subbands = 75.39 meV nm
alpha, four states  = 0.05222 hartree bohr
<Jx>,<Jy>,<Jz> of lower branch, weak field: -0.000, 0.980, -0.000
field scan: E (MV/cm), alpha four states, all subbands (meV nm)
  0.001     10.43     10.33
  0.003     30.19     29.94
  0.010     75.19     75.39
  0.030    102.08    104.43
E=0 curvature m/m* at kz=0: four states -172.7, all subbands -178.9
E=0 band minimum kz: four states 0.0693, all subbands 0.1045 1/nm
E=0 depth below kz=0: four states 2.991, all subbands 4.853 meV
rough inputs: gamma2 = 4.25, gamma3 = 5.5, split-off 300 meV, S = 40 meV
case: gap (meV), C (meV nm), U (nm), alpha 4-state, alpha all (meV nm), m/m*
  spherical, unstrained    1.565  107.93  0.760   75.19   75.39  -178.9
  cubic, wire [001]        6.542  127.56  0.772   29.30   28.27   -51.7
  with split-off band     10.681   83.64  0.823   12.73   12.24     1.7
  with strain S Jz^2      17.918   94.01  0.871    9.10    8.33     4.4
ordinary Rashba, coefficient times field (not the full change in alpha), rough coefficient 0.4 nm^2: 0.40 meV nm
heavy-hole penetration into a rough 500 meV wall: 0.478 nm
thermal energy at 4 K: 0.345 meV, at 300 K: 25.85 meV
potential drop across the wire: 10.0 meV
no test failed
```
